# The thermal-speed ceiling on surface recombination velocity: a program that tests the result

```python
# Result under test: a Maxwellian carrier gas of density n and mean speed v
# sends a one-way flux n*v/4 onto a surface, so the recombination velocity
# referred to n cannot exceed v/4.  Referred to the density left right at the
# surface, absorption probability a gives a*v/(2*(2-a)), i.e. v/2 for a = 1.
# Randomly placed flat absorbing patches (N per area, capture cross-section
# sigma = patch area / 4) give S = (v/4)*(1 - exp(-4*N*sigma)) referred to n.
# Referred to the density at the surface they give (v/2)*tanh(2*N*sigma), which
# stays closer to the linear law N*sigma*v (within 1.3% at N*sigma = 0.1).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.spatial import cKDTree

rng = np.random.default_rng(12345)

# Round model parameters
mean_speed = 1.0e7        # cm/s
temperature = 300.0       # K
density = 1.0e14          # cm^-3
sigma = 1.0e-15           # cm^2
partial_absorption = 0.4

# Derived formulas
s_max = mean_speed / 4


def local_velocity(a, speed):
    return a * speed / (2 * (2 - a))


def covered_fraction(patches_times_area):
    return 1 - np.exp(-patches_times_area)


# Quadrature with SI masses: mean speed and one-way flux per unit density
kt = const.k * temperature
mass = 8 * kt / (np.pi * (mean_speed * 1e-2) ** 2)
axis_speed = np.sqrt(kt / mass) * 100      # rms speed along one axis, cm/s
speed_integral = quad(
    lambda u: u**3 * np.sqrt(2 / np.pi) * np.exp(-u**2 / 2), 0, 12)[0]
flux_integral = quad(
    lambda u: u * np.exp(-u**2 / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
speed_quad = axis_speed * speed_integral
flux_quad = axis_speed * flux_integral
assert abs(speed_quad / mean_speed - 1) < 1e-8
assert abs(flux_quad / s_max - 1) < 1e-8

# Mean cosine over the hemisphere of directions toward the surface
cos_sum = quad(lambda t: np.cos(t) * np.sin(t), 0, np.pi / 2)[0]
solid_sum = quad(lambda t: np.sin(t), 0, np.pi / 2)[0]
mean_cosine = cos_sum / solid_sum
assert abs(mean_cosine - 0.5) < 1e-10

# Free-flight simulation; lengths and speeds in units of axis_speed, time 1.
# The surface is at x = 0 and carriers start uniformly in 0 < x < depth.
count, depth, layer = 4_000_000, 6.0, 0.03
velocity_x = rng.standard_normal(count)
sampled_speed = np.sqrt(velocity_x**2 + rng.standard_normal(count)**2
                        + rng.standard_normal(count)**2).mean()
final_x = rng.uniform(0, depth, count) + velocity_x
hits = final_x < 0
start_density = count / depth
simulated = {}
for a in (1.0, partial_absorption):
    absorbed = hits & (rng.random(count) < a)
    s_sim = absorbed.sum() / start_density / sampled_speed
    remaining_x = np.abs(final_x[~absorbed])     # survivors are reflected
    near = np.count_nonzero(remaining_x < layer)
    density_ratio = near / layer / start_density
    simulated[a] = (s_sim, density_ratio)
    # Tolerances cover counting noise and the finite layer thickness
    assert abs(s_sim / (a / 4) - 1) < 0.015
    assert abs(density_ratio - (1 - a / 2)) < 0.03
    assert abs(s_sim / density_ratio / local_velocity(a, 1.0) - 1) < 0.07

# Random discs on a periodic unit square: measured covered fraction
disc_count = 4000
coverage = {}
for total_area in (0.4, 1.5):
    radius = np.sqrt(total_area / (disc_count * np.pi))
    tree = cKDTree(rng.random((disc_count, 2)), boxsize=1.0)
    distance, _ = tree.query(rng.random((100_000, 2)))
    coverage[total_area] = np.mean(distance < radius)
    # Tolerance covers the noise of disc placement and point sampling
    assert abs(coverage[total_area] - covered_fraction(total_area)) < 0.025

# Worked example
flux_max = density * s_max
current_max = const.e * flux_max
free_speed = np.sqrt(8 * kt / (np.pi * const.m_e)) * 100
print(f"mean thermal speed v: {mean_speed:.3e} cm/s")
print(f"temperature: {temperature:.0f} K")
print(f"mass giving this v: {mass / const.m_e:.3f} free-electron masses")
print(f"mean speed for free-electron mass: {free_speed:.3e} cm/s")
print(f"rms speed along one axis: {axis_speed:.3e} cm/s")
print(f"mean cosine over hemisphere: {mean_cosine:.4f}")
print(f"one-way flux / density, quadrature: {flux_quad:.4e} cm/s")
print(f"maximum S = v/4: {s_max:.3e} cm/s = {s_max / 100:.3e} m/s")
print(f"S at local density, a=1: {local_velocity(1, mean_speed):.3e} cm/s")
print(f"carrier density n: {density:.1e} cm^-3")
print(f"maximum flux: {flux_max:.3e} cm^-2 s^-1")
print(f"equivalent current density: {current_max:.2f} A/cm^2")
a = partial_absorption
print(f"partial absorption a: {a:.2f}")
print(f"S referred to n, a={a}: {a * s_max:.3e} cm/s")
print(f"S at local density, a={a}: {local_velocity(a, mean_speed):.3e} cm/s")
for a, (s_sim, ratio) in simulated.items():
    print(f"simulation a={a}: S/v = {s_sim:.4f}, n_local/n = {ratio:.3f}")
for area, fraction in coverage.items():
    print(f"discs, N*A={area}: covered {fraction:.3f}, "
          f"formula {covered_fraction(area):.3f}")
print(f"capture cross-section sigma: {sigma:.1e} cm^2")
print(f"patch area 4*sigma: {4 * sigma:.1e} cm^2")
print(f"N where linear law meets v/4: {1 / (4 * sigma):.2e} cm^-2")
for traps in (1e10, 1e12, 1e14, 1e15):
    linear = traps * sigma * mean_speed
    fraction = covered_fraction(4 * traps * sigma)
    print(f"N={traps:.0e} cm^-2: a={fraction:.3e}, linear S={linear:.3e} "
          f"cm/s, saturating S={s_max * fraction:.3e} cm/s")
print("all good")
```

It prints:

```
mean thermal speed v: 1.000e+07 cm/s
temperature: 300 K
mass giving this v: 1.158 free-electron masses
mean speed for free-electron mass: 1.076e+07 cm/s
rms speed along one axis: 6.267e+06 cm/s
mean cosine over hemisphere: 0.5000
one-way flux / density, quadrature: 2.5000e+06 cm/s
maximum S = v/4: 2.500e+06 cm/s = 2.500e+04 m/s
S at local density, a=1: 5.000e+06 cm/s
carrier density n: 1.0e+14 cm^-3
maximum flux: 2.500e+20 cm^-2 s^-1
equivalent current density: 40.05 A/cm^2
partial absorption a: 0.40
S referred to n, a=0.4: 1.000e+06 cm/s
S at local density, a=0.4: 1.250e+06 cm/s
simulation a=1.0: S/v = 0.2496, n_local/n = 0.506
simulation a=0.4: S/v = 0.0994, n_local/n = 0.804
discs, N*A=0.4: covered 0.327, formula 0.330
discs, N*A=1.5: covered 0.781, formula 0.777
capture cross-section sigma: 1.0e-15 cm^2
patch area 4*sigma: 4.0e-15 cm^2
N where linear law meets v/4: 2.50e+14 cm^-2
N=1e+10 cm^-2: a=4.000e-05, linear S=1.000e+02 cm/s, saturating S=1.000e+02 cm/s
N=1e+12 cm^-2: a=3.992e-03, linear S=1.000e+04 cm/s, saturating S=9.980e+03 cm/s
N=1e+14 cm^-2: a=3.297e-01, linear S=1.000e+06 cm/s, saturating S=8.242e+05 cm/s
N=1e+15 cm^-2: a=9.817e-01, linear S=1.000e+07 cm/s, saturating S=2.454e+06 cm/s
all good
```
